# Saturation current of cylindrical and spherical p-n junctions

## Statement

Holes are injected into a neutral n-type region that meets the depletion layer at a cylinder or sphere of radius $a$. At that edge they carry the current density

$$J=J_0\left(e^{qV/k_BT}-1\right),\qquad J_0=\frac{qDp_0}{L}\,g(x),\qquad L=\sqrt{D\tau},\quad x=\frac aL .$$

Here $p_0$ is the equilibrium hole density, $D$ the diffusion coefficient and $\tau$ the lifetime of the holes. The factor $g$ carries the geometry:

| Neutral region | $g(x)$ |
|---|---|
| half-space behind a plane edge | $1$ |
| outside a cylinder | $K_1(x)/K_0(x)$ |
| inside a cylinder | $I_1(x)/I_0(x)$ |
| outside a sphere | $1+1/x$ |
| inside a sphere | $\coth x-1/x$ |

$I_\nu$ and $K_\nu$ are the modified Bessel functions of the first and second kind. "Outside" means a region that extends to infinity.

## Premises and conventions

- The state is steady, and all densities depend on the distance $r$ from the plane of reference, axis or centre.
- Doping, $D$ and $\tau$ are uniform in each neutral region. Carriers are nondegenerate and dopants fully ionised.
- Injection is low: the majority density keeps its equilibrium value, and minority carriers move by diffusion.
- The quasi-Fermi levels are flat across the depletion layer and differ there by $qV$. The layer has no net recombination, and its edges are held fixed.
- $V$ is the junction voltage, positive in forward bias. $J$ is positive when conventional current flows from the p side to the n side.

The formulas hold equally for electrons injected into a p-type region, with the electron values of $p_0$, $D$ and $\tau$. Electrons move from the n side to the p side, and their negative charge makes the conventional current run from p to n.

## Problem 1: Reduction to a geometric factor

Let $m=0,1,2$ for plane, cylinder and sphere, and let $f$ solve

$$f''+\frac mr f'=\frac{f}{L^2},\qquad f(a)=1,$$

with $f\to0$ at infinity for an outer region, or $f$ finite at the axis or centre for an inner one. Show that $J_0=(qDp_0/L)\,g$ with $g=-L f'(a)$ for outward and $g=+L f'(a)$ for inward injection. Find $g$ for the plane.

**Solution.** Let $u=p-p_0$ be the excess hole density. The hole flux along $r$ is $-Du'$, the area it crosses grows as $r^m$, and the net recombination rate is $u/\tau$. Conservation of holes in a thin layer gives

$$\frac1{r^m}\frac{d}{dr}\left(r^mD\,u'\right)=\frac u\tau .$$

Division by $D$ yields the stated equation with $L^2=D\tau$.

At the edge the quasi-Fermi levels differ by $qV$, so the product of the electron and hole densities is $n_i^2e^{qV/k_BT}$, where $n_i$ is the intrinsic density. The electron density keeps its equilibrium value, hence

$$p(a)=p_0e^{qV/k_BT},\qquad u(a)=p_0\left(e^{qV/k_BT}-1\right).$$

The equation is linear, so $u=u(a)f$. The current density into the region is $-qDu'(a)$ if holes enter outward and $+qDu'(a)$ if they enter inward. Inserting $u(a)$ gives $J_0=\mp qDp_0f'(a)$, which is the claim.

For the plane, $m=0$ and the solutions are $e^{\pm r/L}$. Decay at infinity leaves $f=e^{-(r-a)/L}$, so $g=1$.

## Problem 2: Spherical edge

Show that holes injected outward from a sphere give

$$J_0=qDp_0\left(\frac1L+\frac1a\right),$$

and holes injected into a spherical core give

$$J_0=qDp_0\left(\frac1L\coth\frac aL-\frac1a\right).$$

**Solution.** Write $f=w/r$. Then $f''+2f'/r=w''/r$, and the equation becomes $w''=w/L^2$.

*Outer region.* Decay selects $w\propto e^{-r/L}$, and $f(a)=1$ fixes

$$f=\frac ar\,e^{-(r-a)/L},\qquad f'(a)=-\frac1a-\frac1L .$$

With $g=-Lf'(a)$ this is the first result. The term $1/L$ is the plane value, and $1/a$ comes from the spreading of the flux.

*Core.* A finite $f$ at $r=0$ requires $w(0)=0$, so $w\propto\sinh(r/L)$ and

$$f=\frac{a\,\sinh(r/L)}{r\,\sinh(a/L)},\qquad f'(a)=\frac1L\coth\frac aL-\frac1a .$$

With $g=+Lf'(a)$ this is the second result.

## Problem 3: Injection outward from a cylinder

Show that

$$J_0=\frac{qDp_0}{L}\,\frac{K_1(a/L)}{K_0(a/L)},$$

and that this exceeds the plane value $qDp_0/L$ at every radius.

**Solution.** With $s=r/L$ the equation for $m=1$ reads

$$\frac{d^2f}{ds^2}+\frac1s\frac{df}{ds}-f=0 .$$

A decaying solution is

$$K_0(s)=\int_0^\infty e^{-s\cosh t}\,dt .$$

To verify it, differentiate under the integral. The left side of the equation becomes

$$\int_0^\infty\left(\sinh^2t-\frac{\cosh t}{s}\right)e^{-s\cosh t}dt=-\frac1s\Big[\sinh t\;e^{-s\cosh t}\Big]_0^\infty=0 .$$

The second independent solution, $I_0(s)$, grows at infinity and is excluded. Therefore $f=K_0(r/L)/K_0(a/L)$.

The first derivative is

$$K_0'(s)=-\int_0^\infty\cosh t\;e^{-s\cosh t}dt=-K_1(s),$$

so $g=-Lf'(a)=K_1(x)/K_0(x)$.

Since $\cosh t>1$ for $t>0$, the integral for $K_1$ is larger than that for $K_0$. Hence $g>1$.

## Problem 4: Injection into a cylindrical core

Show that

$$J_0=\frac{qDp_0}{L}\,\frac{I_1(a/L)}{I_0(a/L)},$$

and that this lies below the plane value at every radius.

**Solution.** The differential equation is that of Problem 3. Its solution $K_0(s)$ diverges at the axis and is excluded. The finite solution is

$$I_0(s)=\frac1\pi\int_0^\pi e^{s\cos\theta}\,d\theta .$$

Insertion into the equation gives

$$\frac1\pi\int_0^\pi\left(\frac{\cos\theta}{s}-\sin^2\theta\right)e^{s\cos\theta}d\theta=\frac1{\pi s}\Big[\sin\theta\;e^{s\cos\theta}\Big]_0^\pi=0 .$$

Thus $f=I_0(r/L)/I_0(a/L)$. The derivative is

$$I_0'(s)=\frac1\pi\int_0^\pi\cos\theta\;e^{s\cos\theta}d\theta=I_1(s),$$

and the flux now points inward, so $g=+Lf'(a)=I_1(x)/I_0(x)$.

Since $\cos\theta<1$ for $0<\theta\le\pi$, the integral for $I_1$ is smaller than that for $I_0$. Hence $g<1$.

## Problem 5: Wide and narrow cylinders

Show that for $a\gg L$

$$\frac{K_1(x)}{K_0(x)}\simeq1+\frac1{2x},\qquad\frac{I_1(x)}{I_0(x)}\simeq1-\frac1{2x},$$

and that for $a\ll L$

$$J_0^{\rm core}\simeq\frac{qp_0a}{2\tau},\qquad J_0^{\rm out}\simeq\frac{qDp_0}{a\left[\ln(2L/a)-\gamma\right]},$$

where $\gamma$ is Euler's constant.

**Solution.** *Wide cylinder.* The large-argument expansions are

$$K_\nu(x)\simeq\sqrt{\frac{\pi}{2x}}\,e^{-x}\left(1+\frac{4\nu^2-1}{8x}\right),\qquad I_\nu(x)\simeq\frac{e^{x}}{\sqrt{2\pi x}}\left(1-\frac{4\nu^2-1}{8x}\right).$$

The brackets for $\nu=1$ and $\nu=0$ differ by $4/(8x)=1/(2x)$ to first order in $1/x$. The difference is positive for $K$ and negative for $I$. Both factors tend to the plane value 1.

*Narrow core.* From $I_0=1+x^2/4+\dots$ and $I_1=x/2+x^3/16+\dots$ follows

$$\frac{I_1(x)}{I_0(x)}=\frac x2-\frac{x^3}{16}+\dots$$

The leading term gives $J_0=qDp_0a/(2L^2)=qp_0a/(2\tau)$. The diffusion coefficient has dropped out.

*Narrow source.* As $x\to0$, $K_1(x)\simeq1/x$ and $K_0(x)\simeq\ln(2/x)-\gamma$. Their ratio times $qDp_0/L$ is the stated result.

## Problem 6: Shell of finite thickness

Electrons of equilibrium density $n_0$ are injected outward from radius $b$ into a p-type shell. Its outer surface, at radius $\rho$, has no surface recombination. With $D$, $\tau$ and $L$ now the electron values, $y=b/L$ and $Y=\rho/L$, show that $J_0=(qDn_0/L)\,g_{\rm sh}$ with

$$g_{\rm sh}=\frac{I_1(Y)K_1(y)-K_1(Y)I_1(y)}{I_1(Y)K_0(y)+K_1(Y)I_0(y)} .$$

Show also that

$$J_0^{\rm shell}<\frac{qn_0(\rho^2-b^2)}{2b\tau},\qquad J_0^{\rm core}<\frac{qp_0a}{2\tau},$$

where the core bound uses the hole lifetime.

**Solution.** Without surface recombination the electron flux vanishes at $\rho$, so $f'(\rho)=0$. The combination

$$f=\frac{I_1(Y)K_0(r/L)+K_1(Y)I_0(r/L)}{I_1(Y)K_0(y)+K_1(Y)I_0(y)}$$

solves the cylindrical equation and has $f(b)=1$. Its slope at $\rho$ is proportional to $-I_1(Y)K_1(Y)+K_1(Y)I_1(Y)=0$. Then $g_{\rm sh}=-Lf'(b)$ gives the formula. As $\rho\to\infty$, $K_1(Y)/I_1(Y)\to0$ and $g_{\rm sh}\to K_1(y)/K_0(y)$, the result of Problem 3.

For the bounds, write the equation as $(rf')'=rf/L^2$ and integrate across the shell:

$$-b f'(b)=\frac1{L^2}\int_b^\rho f\,r\,dr,\qquad\text{so}\qquad J_0^{\rm shell}=\frac{qn_0}{b\tau}\int_b^\rho f\,r\,dr .$$

The injected current supplies the recombination in the volume. Every term of $f$ is positive, so $rf'$ increases with $r$ and reaches zero at $\rho$. Thus $f'<0$ inside the shell and $f<1$ beyond $b$. Replacing $f$ by 1 gives the first bound.

In the core, the same integration from $0$ to $a$ gives

$$J_0^{\rm core}=\frac{qp_0}{a\tau}\int_0^a f\,r\,dr .$$

Here $rf'$ starts from zero and increases, so $f$ rises to 1 at the edge. Replacing it by 1 gives the second bound.

## Problem 7: Radial silicon microwire junction

A silicon wire has an n-type core and a p-type shell. The neutral core has radius $a=$ 1 µm. The model assumes:

| Assumed parameter | Value |
|---|---|
| inner radius $b$ of the neutral shell | 1.1 µm |
| outer radius $\rho$ of the shell | 2 µm |
| doping $N$, equal in core and shell | 10¹⁷ cm⁻³ |
| hole diffusion coefficient in the core | 10 cm²/s |
| electron diffusion coefficient in the shell | 20 cm²/s |
| lifetime of holes and of electrons | 100 ns |
| effective density of states, conduction band | 3 × 10¹⁹ cm⁻³ |
| effective density of states, valence band | 2 × 10¹⁹ cm⁻³ |

The outer surface has no surface recombination, and the end faces pass no minority carriers. The band gap is 1.12 eV at 300 K (compiled value, Wing 2021). Find the current of a wire of length 100 µm at $T=$ 300 K and $V=$ 0.5 V. Then find how the electron current changes if the shell is replaced by p-type silicon of the same parameters that extends to infinity.

**Answer.** The wire carries 4.39 × 10⁻¹⁰ A. Replacing the shell by the unlimited region multiplies the electron current by 53.2.

**Solution.** *Minority densities.* For nondegenerate carriers $n_i^2=N_cN_v\,e^{-E_g/k_BT}$. With equal doping on both sides,

$$p_0=n_0=\frac{n_i^2}{N},$$

which is 918 cm⁻³. At the applied voltage the minority density at each edge is 2.3 × 10⁻⁶ of the doping, in keeping with low injection.

*Diffusion lengths.* $L=\sqrt{D\tau}$ gives 10.0 µm for holes and 14.1 µm for electrons. Both exceed the outer radius of the wire.

*Saturation current densities.* Problems 4, 6 and 3 give:

| Region | edge radius$/L$ | $g$ | $J_0$ (A/cm²) |
|---|---|---|---|
| n-type core | 0.100 | 0.0499 | 7.35 × 10⁻¹⁴ |
| p-type shell | 0.0778 | 0.0895 | 1.86 × 10⁻¹³ |
| unlimited p-type region | 0.0778 | 4.76 | 9.90 × 10⁻¹² |

The plane formula would overestimate the core value by a factor of 20.0. For the unlimited outer region it would give too little, by a factor of 4.76.

*Total current.* The hole current crosses the edge at $a$ and the electron current the edge at $b$. Both are conventional currents from shell to core. The depletion layer adds no recombination, so each current is the same at both edges, and for a wire of length $\ell$

$$I=2\pi\ell\left(aJ_0^{\rm core}+bJ_0^{\rm shell}\right)\left(e^{qV/k_BT}-1\right).$$

The saturation current per length is 1.75 × 10⁻¹⁶ A/cm, and the wire current is the value stated in the answer. Holes injected into the core carry 26.4 percent of it.

*Unlimited outer region.* The edge radius $b$ and the voltage factor are unchanged, so the electron currents stand in the ratio of the last two entries for $J_0$. In the thin shell the electrons must recombine within its small volume, whereas in the unlimited region they spread and recombine over a larger one. For this model the saturation current per length rises to 6.89 × 10⁻¹⁵ A/cm.